\section*{Question}

A single-mode VECSEL (vertical-external-cavity surface-emitting laser) of class A is pumped 1 percent above threshold. Let $n$ be the photon number in the cavity mode and $p(n)$ its stationary probability. The model rests on these premises.
\begin{itemize}
\item The carriers follow the photon number without delay, so the emission rate depends on the present $n$ alone.
\item Emission takes the mode from $n-1$ to $n$ photons at the rate $An/(1+nB/A)$, which contains stimulated and spontaneous emission. Here $A$ is the linear gain coefficient and $B$ the saturation coefficient.
\item Loss takes the mode from $n$ to $n-1$ photons at the rate $Cn$. No photons enter from outside.
\item $A$ is proportional to the pump rate, and $B/A$ does not depend on the pump or on the loss.
\end{itemize}
Write $r=A/C$ for the pump ratio, with threshold at $r=1$, and $s=A/B$ for the saturation photon number. The starting point is $r=1.01$ with an assumed $s=10^{8}$.

For each change below, made alone from the starting point, predict the sign and size of the effect on the mean $\langle n\rangle$, the variance $\sigma^2$, the Fano factor $F=\sigma^2/\langle n\rangle$ and the relative noise $\delta=\sigma/\langle n\rangle$. Reason first, then calculate.
\begin{enumerate}
\item The pump is raised to 2 percent above threshold.
\item The cavity loss $C$ is raised by $0.5$ percent at fixed pump.
\item The saturation photon number is doubled at fixed $A$ and $C$.
\item The saturation photon number is reduced to an assumed $s=10^{4}$ at fixed $A$ and $C$.
\item The pump is lowered to $r=0.9$.
\end{enumerate}

\section*{Solution}

\subsection*{The photon distribution}

The net probability flow from $n-1$ to $n$ is
\begin{equation}
J_n=\frac{An}{1+n/s}\,p(n-1)-Cn\,p(n),
\qquad \frac{dp(n)}{dt}=J_n-J_{n+1}.
\end{equation}
In the stationary state all $J_n$ are equal. Since no state lies below $n=0$, $J_0=0$, and every $J_n$ vanishes. This is detailed balance:
\begin{equation}
\frac{p(n)}{p(n-1)}=\frac{r}{1+n/s},
\qquad
p(n)=p(0)\,\frac{(rs)^n\,\Gamma(s+1)}{\Gamma(n+s+1)} .
\label{eq:p}
\end{equation}

The moments follow from the ratio written as $(n+s)\,p(n)=rs\,p(n-1)$ for $n\ge1$. Summing it over $n\ge 1$, and then summing it again after multiplication by $n$, gives
\begin{equation}
\langle n\rangle+s\,[1-p(0)]=rs,
\qquad
\langle n^2\rangle+s\langle n\rangle=rs\,(\langle n\rangle+1).
\end{equation}
Hence
\begin{equation}
\langle n\rangle=s(r-1)+s\,p(0),
\qquad
\sigma^2=rs-s\,p(0)\,\langle n\rangle .
\label{eq:full}
\end{equation}

\paragraph{Above threshold.} For $r>1$ the function $f(k)=\ln[rs/(s+k)]$ falls with $k$ and reaches zero at $k=s(r-1)$. Let $N$ be the integer part of $s(r-1)$. Comparing the sum with the integral gives
\begin{equation}
\ln\frac{p(N)}{p(0)}=\sum_{k=1}^{N}f(k)\;\ge\;\int_0^{s(r-1)}\!f(k)\,dk-f(0)
= s\,(r-1-\ln r)-\ln r .
\end{equation}
Because $p(N)\le1$,
\begin{equation}
p(0)\le r\,e^{-s(r-1-\ln r)} .
\label{eq:bound}
\end{equation}
When the exponent is large enough to drop the terms with $p(0)$, equation \eqref{eq:full} becomes
\begin{equation}
\langle n\rangle=s(r-1),\qquad \sigma^2=rs=\langle n\rangle+s,\qquad
F=\frac{r}{r-1},\qquad \delta=\frac{1}{r-1}\sqrt{\frac{r}{s}} .
\label{eq:above}
\end{equation}
For integer $s$, equation \eqref{eq:p} says that $n+s$ has Poissonian weights with parameter $rs$, cut off below $n=0$. This is the shifted Poissonian.

\paragraph{Below threshold.} By \eqref{eq:p}, $p(n)/p(0)$ is $r^n$ times the product of the factors $1/(1+k/s)$ from $k=1$ to $n$. For $r<1$ and $n^2\ll s$ at all photon numbers that carry weight, this product may be set to one. The distribution is then geometric, $p(n)=(1-r)r^n$, with
\begin{equation}
\langle n\rangle=\frac{r}{1-r}=\frac{A}{C-A},\qquad
\sigma^2=\frac{r}{(1-r)^2},\qquad F=\frac{1}{1-r},\qquad \delta=\frac{1}{\sqrt r}.
\label{eq:below}
\end{equation}

\subsection*{A picture for the reasoning}

Above threshold, and with the single spontaneous photon left out of the drift, the mean photon number moves at the rate $An/(1+n/s)-Cn$. This vanishes at $n_0=s(r-1)$. Its slope there is $-\lambda$, with
\begin{equation}
\lambda=C\left(1-\frac1r\right)=\frac{C(A-C)}{A}.
\end{equation}
A small deviation $x=n-n_0$ is therefore pulled back at the rate $\lambda$. Emission and loss events each occur at the rate $Cn_0$ and change $x$ by one, so
\begin{equation}
\frac{d\langle x^2\rangle}{dt}=-2\lambda\langle x^2\rangle+2Cn_0
\quad\Rightarrow\quad
F=\frac{\langle x^2\rangle}{n_0}=\frac{C}{\lambda}=\frac{A}{A-C}.
\end{equation}
This agrees with \eqref{eq:above}. The Fano factor is large near threshold because the restoring rate is small compared with the cavity loss rate.

\subsection*{Starting point}

Equation \eqref{eq:above} gives $\langle n\rangle=1.00 \times 10^{6}$, $\sigma^2=1.01 \times 10^{8}$, $F=101$ and $\delta=1.00$ percent.

The dropped terms must be checked for this point and for changes 1 to 3. By \eqref{eq:full} and \eqref{eq:bound}, and since $\langle n\rangle\le rs$, they are at most $rs\,e^{-s(r-1-\ln r)}$ in the mean times one further factor $rs$ in the variance. The natural logarithm of the larger bound is $2\ln(rs)-s(r-1-\ln r)$. Its largest value among these four cases is $-1197$. Equation \eqref{eq:above} may be used for all of them.

\subsection*{Change 1: more pump}

\textbf{Reasoning.} Saturation has to remove twice the excess gain, so the mean doubles. The restoring rate $\lambda=C(1-1/r)$ nearly doubles too, so $F$ nearly halves. The variance $rs$ follows $r$, which rises by about 1 percent. With a doubled mean and almost the same width, $\delta$ nearly halves.

\textbf{Calculation.} With $r=1.02$,
\begin{equation}
\langle n\rangle=2.00 \times 10^{6},\qquad \sigma^2=1.02 \times 10^{8},\qquad F=51.0,\qquad \delta=0.505\ \text{percent}.
\end{equation}
The mean is multiplied by $2.00$, the variance by $1.01$, the Fano factor by $0.505$ and the relative noise by $0.502$.

\subsection*{Change 2: more loss}

\textbf{Reasoning.} The pump fixes $A$. The small difference $A-C$ was 1 percent of the old $C$, and the added loss takes away half of it. Since $F=A/(A-C)$ has an unchanged numerator and a halved denominator, $F$ doubles. The mean, $s(A-C)/C$, falls to slightly less than half, because $C$ in the denominator has also grown. The variance $sA/C$ falls by about as small a fraction as the loss rises. The relative noise must then about double.

\textbf{Calculation.} The new pump ratio is $r=1.01/1.005=1.0050$, and
\begin{equation}
\langle n\rangle=4.98 \times 10^{5},\qquad \sigma^2=1.00 \times 10^{8},\qquad F=202,\qquad \delta=2.01\ \text{percent}.
\end{equation}
The mean is multiplied by $0.498$, the variance by $0.995$, the Fano factor by $2.00$ and the relative noise by $2.00$.

\subsection*{Change 3: doubled saturation photon number}

\textbf{Reasoning.} Twice as many photons are needed to saturate the gain to the same level, so the mean doubles. The restoring rate $\lambda$ contains $A$ and $C$ but not $s$, so $F$ stays the same. The variance is $F\langle n\rangle$ and doubles with the mean. The relative noise $\delta=\sqrt{F/\langle n\rangle}$ falls by the factor $\sqrt2$.

\textbf{Calculation.} With $s=2.00 \times 10^{8}$,
\begin{equation}
\langle n\rangle=2.00 \times 10^{6},\qquad \sigma^2=2.02 \times 10^{8},\qquad F=101,\qquad \delta=0.711\ \text{percent}.
\end{equation}

\subsection*{Change 4: small saturation photon number}

\textbf{Reasoning.} The centre $s(r-1)$ of the shifted Poissonian lies $(r-1)\sqrt{s/r}$ standard deviations above $n=0$. This distance scales as $\sqrt s$. It was $99.5$ at the starting point and is now $0.995$. The boundary at $n=0$ cuts into the lower flank, and $p(0)$ has to be kept. By \eqref{eq:full}, a positive $p(0)$ puts the mean above $s(r-1)$ and the variance below $rs$. Both shifts lower $F$ below $r/(r-1)$. The Fano factor therefore falls, although the pump ratio is unchanged.

\textbf{Calculation.} Normalisation of \eqref{eq:p} requires the sum of its weights. The beta integral
\begin{equation}
\frac{\Gamma(s+1)}{\Gamma(n+s+1)}=\frac{s}{n!}\int_0^1 t^n(1-t)^{s-1}\,dt
\end{equation}
turns that sum into an exponential series under the integral:
\begin{equation}
\frac{1}{p(0)}=s\int_0^1 e^{rst}(1-t)^{s-1}\,dt .
\end{equation}
Numerical integration gives $p(0)=0.00289$. Equation \eqref{eq:full} then yields
\begin{equation}
\langle n\rangle=129,\qquad \sigma^2=6380,\qquad F=49.5,\qquad \delta=62.0\ \text{percent}.
\end{equation}
Without $p(0)$ the mean would have been $100$ and the variance $1.01 \times 10^{4}$. Relative to the starting point, the Fano factor is multiplied by $0.490$, while the relative noise is multiplied by $61.7$.

\subsection*{Change 5: pump below threshold}

\textbf{Reasoning.} The loss now exceeds the linear gain, and the mode holds amplified spontaneous emission. The mean drops from a number of order $s$ times the excess gain to $A/(C-A)$, which does not contain $s$. The Fano factor is $C/(C-A)$ instead of $A/(A-C)$. The distance from threshold has grown from 1 percent to 10 percent of $C$, so $F$ falls about tenfold. The relative noise rises, because $\delta=1/\sqrt r$ exceeds one for a geometric distribution.

\textbf{Calculation.} Equation \eqref{eq:below} with $r=0.9$ gives
\begin{equation}
\langle n\rangle=9.00,\qquad \sigma^2=90.0,\qquad F=10.0,\qquad \delta=105\ \text{percent}.
\end{equation}
The neglected ratio $n/s$ at the mean is $9.00 \times 10^{-8}$.

\subsection*{Summary}

\begin{center}
\begin{tabular}{lcccc}
\hline
Case & $\langle n\rangle$ & $\sigma^2$ & $F$ & $\delta$ (percent)\\
\hline
Starting point & $1.00 \times 10^{6}$ & $1.01 \times 10^{8}$ & $101$ & $1.00$\\
1. More pump & $2.00 \times 10^{6}$ & $1.02 \times 10^{8}$ & $51.0$ & $0.505$\\
2. More loss & $4.98 \times 10^{5}$ & $1.00 \times 10^{8}$ & $202$ & $2.01$\\
3. Doubled $s$ & $2.00 \times 10^{6}$ & $2.02 \times 10^{8}$ & $101$ & $0.711$\\
4. Small $s$ & $129$ & $6380$ & $49.5$ & $62.0$\\
5. Below threshold & $9.00$ & $90.0$ & $10.0$ & $105$\\
\hline
\end{tabular}
\end{center}

The Fano factor and the relative noise move together in changes 1 and 2. In changes 4 and 5 they move in opposite directions, since $\delta^2=F/\langle n\rangle$ and the mean falls by a larger factor than $F$.